# Interdiffusivity from the Decay of a Multilayer's First-Order X-Ray Satellite: verification in Python

```python
"""
Result under test: the first-order X-ray satellite of a multilayer decays as
    I(t)/I(0) = exp(-2 D k^2 t),   k = 2 pi / period,
while the first Fourier amplitude of composition decays as exp(-D k^2 t).
D: interdiffusivity; t: anneal time; period: thickness of one Si/Ge pair.
Composition c is the Ge volume fraction. Lengths are in nm and times in h
inside the program. Diffusion is solved on a real-space grid and scattering
is summed explicitly, so neither side assumes the exponential law.
Refractive index is 1 - delta + i beta. Material parameters are rough.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

period = 4.0
n_periods = 16
D_input_cm2_s = 5.0e-20
to_nm2_h = 1e14 * 3600.0
D_input = D_input_cm2_s * to_nm2_h
k = 2 * np.pi / period
times = np.array([0.0, 2.0, 4.0, 6.0, 8.0])


def fitted_D(intensity, t=times):
    """Interdiffusivity in nm^2/h from the slope of log intensity."""
    return -np.polyfit(t, np.log(intensity), 1)[0] / (2 * k**2)


def satellite(profile, step, q):
    z = (np.arange(len(profile)) + 0.5) * step
    return abs(np.sum(profile * np.exp(1j * q * z)) * step)**2


def anneal(laplacian, start, t_list):
    rates, modes = np.linalg.eigh(laplacian)
    weights = modes.T @ start
    return [modes @ (np.exp(D_input * rates * t) * weights) for t in t_list]


def square_wave(n_cells, step, first_edge, second_edge):
    phase = ((np.arange(n_cells) + 0.5) * step / period) % 1.0
    return ((phase >= first_edge) & (phase < second_edge)).astype(float)


# One period with periodic boundaries, starting from sharp layers
cells = 200
step = period / cells
unit = np.eye(cells)
lap = (np.roll(unit, 1, 0) + np.roll(unit, -1, 0) - 2 * unit) / step**2
profiles = anneal(lap, square_wave(cells, step, 0.25, 0.75), times)
I1 = np.array([satellite(c, step, k) for c in profiles])
I3 = np.array([satellite(c, step, 3 * k) for c in profiles])
ratio = I1 / I1[0]
assert np.allclose(ratio, np.exp(-2 * D_input * k**2 * times), rtol=1e-3)
order_ratio = np.log(I3[-1] / I3[0]) / np.log(ratio[-1])
assert abs(order_ratio / 9 - 1) < 2e-3
amplitude_ratio = np.sqrt(ratio[-1])
peak_to_peak = np.ptp(profiles[-1])
assert peak_to_peak > amplitude_ratio + 0.05

# The reader receives rounded ratios
data = np.round(ratio, 4)
slope = np.polyfit(times, np.log(data), 1)[0]
D_fit = fitted_D(data)
D_wrong = -slope / k**2
assert abs(D_fit / D_input - 1) < 2e-3

# Finite stack with impermeable outer faces
coarse = 40
h = period / coarse
n_cells = coarse * n_periods
finite_lap = (np.diag(-2 * np.ones(n_cells))
              + np.diag(np.ones(n_cells - 1), 1)
              + np.diag(np.ones(n_cells - 1), -1))
finite_lap[0, 0] = finite_lap[-1, -1] = -1
finite_lap /= h**2
stack = anneal(finite_lap, square_wave(n_cells, h, 0.25, 0.75), times)
full_end = anneal(finite_lap, square_wave(n_cells, h, 0.5, 1.0), times)
D_half_end = fitted_D([satellite(c, h, k) for c in stack])
D_full_end = fitted_D([satellite(c, h, k) for c in full_end])
# The coarse grid lowers the diffusion rate by about 0.2 percent
assert abs(D_half_end / D_input - 1) < 5e-3

# Optical constants from rough atom densities and absorption coefficients
wavelength = 0.154
k0 = 2 * np.pi / wavelength
electron_radius = const.physical_constants["classical electron radius"][0] * 1e9
atoms_si, atoms_ge = 50.0, 44.0
delta_si, delta_ge = [electron_radius * wavelength**2 * n / (2 * np.pi)
                      for n in (14 * atoms_si, 32 * atoms_ge)]
mu_si, mu_ge = 150.0, 350.0
beta_si, beta_ge = [mu * 1e-7 * wavelength / (4 * np.pi)
                    for mu in (mu_si, mu_ge)]
delta_mean = (delta_si + delta_ge) / 2


def reflectivity(profile, sine, scale=1.0, absorb=True):
    """Recursive reflectivity of all slices on a Si substrate."""
    sine = np.atleast_1d(sine)

    def normal_wave_number(c):
        delta = delta_si + (delta_ge - delta_si) * c
        beta = (beta_si + (beta_ge - beta_si) * c) if absorb else 0.0
        return k0 * np.sqrt(sine**2 + scale * (-2 * delta + 2j * beta))

    lower = normal_wave_number(0.0)
    total = np.zeros(len(sine), complex)
    for c in profile[::-1]:
        upper = normal_wave_number(c)
        r = (upper - lower) / (upper + lower)
        total = (r + total) / (1 + r * total)
        total = total * np.exp(2j * upper * h)
        lower = upper
    upper = k0 * sine
    r = (upper - lower) / (upper + lower)
    return abs((r + total) / (1 + r * total))**2


bragg_sine = wavelength / (2 * period)
weak_scale = 0.01
weak_sine = np.sqrt(bragg_sine**2 + 2 * weak_scale * delta_mean)
weak_R = [reflectivity(c, weak_sine, weak_scale)[0] for c in stack]
D_weak = fitted_D(weak_R)
# Surface reflection and the coarse grid together lower D by about 0.4 percent
assert abs(D_weak / D_input - 1) < 0.01

inner_sine = np.sqrt(bragg_sine**2 + 2 * delta_mean)
lossless_R = np.array([reflectivity(c, inner_sine, absorb=False)[0]
                       for c in stack])
harmonic_0 = 2 * (delta_ge - delta_si) / np.pi
coupling_0 = k0**2 * harmonic_0 * n_periods * period / k
coupling = coupling_0 * np.exp(-D_input * k**2 * times)
tanh_R = np.tanh(coupling)**2
# The two-wave law leaves out the small reflections of the outer faces
assert np.allclose(lossless_R, tanh_R, rtol=0.03)
assert abs(fitted_D(lossless_R) / fitted_D(tanh_R) - 1) < 0.02

scan = np.linspace(inner_sine - 6e-4, inner_sine + 6e-4, 241)
curves = [reflectivity(c, scan) for c in stack]
peak_R = np.array([curve.max() for curve in curves])
D_peak = fitted_D(peak_R)
peak_sine = scan[np.argmax(curves[0])]
period_plain = wavelength / (2 * peak_sine)
period_corrected = wavelength / (2 * np.sqrt(peak_sine**2 - 2 * delta_mean))
assert abs(period_corrected / period - 1) < 0.01
assert abs(period_plain / period - 1) > abs(period_corrected / period - 1)

# Diffusivity exponential in composition, tenfold larger in Ge than in Si
D_contrast = 10.0
exponent = np.log(D_contrast)
m_cells = 100
m_step = period / m_cells


def nonlinear_rate(_, c):
    potential = D_input * np.exp(exponent * (c - 0.5)) / exponent
    return (np.roll(potential, 1) + np.roll(potential, -1)
            - 2 * potential) / m_step**2


long_times = np.array([0.0, 2.0, 4.0, 6.0, 8.0, 40.0, 48.0])
solution = solve_ivp(nonlinear_rate, (0, 48),
                     square_wave(m_cells, m_step, 0.25, 0.75),
                     method="BDF", t_eval=long_times, rtol=1e-7, atol=1e-10)
assert solution.success
nonlinear_I = np.array([satellite(c, m_step, k) for c in solution.y.T])
D_first = fitted_D(nonlinear_I[:2], long_times[:2])
D_last = fitted_D(nonlinear_I[3:5], long_times[3:5])
D_all = fitted_D(nonlinear_I[:5], long_times[:5])
D_late = fitted_D(nonlinear_I[5:], long_times[5:])
assert abs(D_late / D_input - 1) < 0.02

# Mean-field gradient energy, using an isotropic average over neighbours
temperature = 600.0
thermal = const.k * temperature / const.e
interaction = 0.04
bond = 0.24
curvature = 4 * thermal - 2 * interaction
neighbour_loss = quad(lambda u: 1 - np.cos(k * bond * u), 0, 1)[0]
gradient_direct = 2 * interaction * neighbour_loss / curvature
gradient_formula = interaction * (k * bond)**2 / (3 * curvature)
assert abs(gradient_formula / gradient_direct - 1) < 0.01

activation = 2.0
kelvin_change = np.exp(activation * const.e / const.k
                       * (1 / temperature - 1 / (temperature + 1))) - 1


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def percent(value):
    return f"{100 * value:.2f}"


show("Period", f"{period:.2f}", "nm")
show("Number of periods", n_periods)
show("Input D", f"{D_input_cm2_s:.3e}", "cm2/s")
show("Modulation wave number k", f"{k:.4f}", "1/nm")
for t, value in zip(times, data):
    show(f"Satellite ratio at {t:.0f} h", f"{value:.4f}")
show("Slope of ln intensity", f"{slope:.5f}", "1/h")
show("Extracted D", f"{D_fit / to_nm2_h:.3e}", "cm2/s")
show("Extracted D, converted", f"{D_fit / to_nm2_h * 1e-4:.3e}", "m2/s")
show("D with factor two omitted", f"{D_wrong / to_nm2_h:.3e}", "cm2/s")
show("Intensity lifetime", f"{-1 / slope:.2f}", "h")
show("Amplitude lifetime", f"{-2 / slope:.2f}", "h")
show("Amplitude ratio at 8 h", f"{amplitude_ratio:.4f}")
show("Peak-to-peak composition at 8 h", f"{peak_to_peak:.4f}")
show("Third/first order log-decay ratio", f"{order_ratio:.3f}")
show("D error, half-thickness end layers", percent(D_half_end / D_input - 1), "%")
show("D error, full-thickness end layers", percent(D_full_end / D_input - 1), "%")
show("X-ray wavelength", f"{wavelength:.3f}", "nm")
show("Rough atom density Si, Ge", f"{atoms_si:.0f}, {atoms_ge:.0f}", "1/nm3")
show("Rough absorption Si, Ge", f"{mu_si:.0f}, {mu_ge:.0f}", "1/cm")
show("Delta Si", f"{delta_si:.3e}")
show("Delta Ge", f"{delta_ge:.3e}")
show("Initial coupling x", f"{coupling_0:.4f}")
show("Initial tanh-squared reflectivity", f"{tanh_R[0]:.4f}")
show("Initial lossless recursive reflectivity", f"{lossless_R[0]:.4f}")
show("Initial peak reflectivity with absorption", f"{peak_R[0]:.4f}")
show("D error, weak-scattering check", percent(D_weak / D_input - 1), "%")
show("D error, tanh-squared law", percent(fitted_D(tanh_R) / D_input - 1), "%")
show("D error, full peak reflectivity", percent(D_peak / D_input - 1), "%")
show("Satellite angle theta", f"{np.degrees(np.arcsin(peak_sine)):.4f}", "degree")
show("Period from plain Bragg law", f"{period_plain:.3f}", "nm")
show("Period after refraction correction", f"{period_corrected:.3f}", "nm")
show("D error from plain Bragg period", percent((period_plain / period)**2 - 1), "%")
show("Chosen D ratio Ge/Si", f"{D_contrast:.0f}")
show("Variable-D apparent error, 0-2 h", percent(D_first / D_input - 1), "%")
show("Variable-D apparent error, 6-8 h", percent(D_last / D_input - 1), "%")
show("Variable-D apparent error, 0-8 h fit", percent(D_all / D_input - 1), "%")
show("Variable-D apparent error, 40-48 h", percent(D_late / D_input - 1), "%")
show("Temperature", f"{temperature:.0f}", "K")
show("Rough interaction energy", f"{interaction:.3f}", "eV")
show("Rough neighbour distance", f"{bond:.2f}", "nm")
show("Free-energy curvature per atom", f"{curvature:.4f}", "eV")
show("Gradient-energy change, formula", percent(gradient_formula), "%")
show("Gradient-energy change, direct average", percent(gradient_direct), "%")
show("Rough activation energy", f"{activation:.1f}", "eV")
show("D change for 1 K higher temperature", percent(kelvin_change), "%")
print("all assertions hold")
```

Printed output:

```
Period: 4.00 nm
Number of periods: 16
Input D: 5.000e-20 cm2/s
Modulation wave number k: 1.5708 1/nm
Satellite ratio at 0 h: 1.0000
Satellite ratio at 2 h: 0.8372
Satellite ratio at 4 h: 0.7010
Satellite ratio at 6 h: 0.5869
Satellite ratio at 8 h: 0.4914
Slope of ln intensity: -0.08881 1/h
Extracted D: 4.999e-20 cm2/s
Extracted D, converted: 4.999e-24 m2/s
D with factor two omitted: 9.998e-20 cm2/s
Intensity lifetime: 11.26 h
Amplitude lifetime: 22.52 h
Amplitude ratio at 8 h: 0.7010
Peak-to-peak composition at 8 h: 0.8751
Third/first order log-decay ratio: 8.994
D error, half-thickness end layers: -0.21 %
D error, full-thickness end layers: -3.92 %
X-ray wavelength: 0.154 nm
Rough atom density Si, Ge: 50, 44 1/nm3
Rough absorption Si, Ge: 150, 350 1/cm
Delta Si: 7.445e-06
Delta Ge: 1.498e-05
Initial coupling x: 0.3252
Initial tanh-squared reflectivity: 0.0987
Initial lossless recursive reflectivity: 0.0988
Initial peak reflectivity with absorption: 0.0926
D error, weak-scattering check: -0.37 %
D error, tanh-squared law: -4.85 %
D error, full peak reflectivity: -6.88 %
Satellite angle theta: 1.1313 degree
Period from plain Bragg law: 3.900 nm
Period after refraction correction: 4.017 nm
D error from plain Bragg period: -4.94 %
Chosen D ratio Ge/Si: 10
Variable-D apparent error, 0-2 h: 19.51 %
Variable-D apparent error, 6-8 h: 3.58 %
Variable-D apparent error, 0-8 h fit: 10.50 %
Variable-D apparent error, 40-48 h: -0.55 %
Temperature: 600 K
Rough interaction energy: 0.040 eV
Rough neighbour distance: 0.24 nm
Free-energy curvature per atom: 0.1268 eV
Gradient-energy change, formula: 1.49 %
Gradient-energy change, direct average: 1.48 %
Rough activation energy: 2.0 eV
D change for 1 K higher temperature: 6.65 %
all assertions hold
```
